CURVATURE OF A POTENTIAL SURFACE FROM DERIVATIVE COUPLINGS

PROBLEM

An electronic Hamiltonian H(Q) depends on one real nuclear coordinate Q.

(a) Express the derivative couplings of a nondegenerate state n through the matrix elements of dH/dQ.
(b) Derive the curvature of the surface E_n(Q) in terms of these couplings.
(c) Relate the couplings to the change of the state with Q, measured by the metric g_QQ.
(d) For the ground state, bound g_QQ by the frozen-state force constant K₀, the true force constant K and an excitation energy.
(e) Deduce a bound on the diagonal term which the couplings add to the nuclear potential.
(f) Apply the results to bond alternation in a Hückel polyene ring and evaluate them for one ring.

PREMISES AND CONVENTIONS

1. H(Q) is a Hermitian matrix on a finite-dimensional space that does not depend on Q. Its elements are twice continuously differentiable. Energies that depend on the nuclei alone are included in H as multiples of the unit matrix.

2. On the interval of Q considered, E_n(Q) is a nondegenerate eigenvalue. The other eigenvalues may be degenerate among themselves.

3. A prime denotes d/dQ. The state |n⟩ is normalised at every Q. At the point where a formula is evaluated, the states |k⟩ with k ≠ n are orthonormal eigenvectors of H that complete the basis.

4. The derivative coupling is F_kn = ⟨k|n′⟩ for k ≠ n. It has the dimension 1/Q. Only |n⟩ is differentiated, so no smooth choice of the other eigenvectors is needed.

These premises allow |n⟩ to be differentiated twice. Since E_n is a simple root of det(E − H) = 0, the implicit function theorem makes it twice continuously differentiable. The projector on the state is

P = adj(E_n − H) / tr adj(E_n − H),

where adj is the adjugate matrix. The denominator is the product of all E_n − E_k with k ≠ n, which is not zero. Hence P is also twice continuously differentiable. Near a point Q₀, the vector P(Q)|n(Q₀)⟩ divided by its norm is a normalised eigenvector with the same smoothness.

SOLUTION

(a) The couplings

Differentiate the eigenvalue equation H|n⟩ = E_n|n⟩:

H′|n⟩ + H|n′⟩ = E_n′|n⟩ + E_n|n′⟩.   (1)

Project on ⟨n|. Because H is Hermitian, ⟨n|H = E_n⟨n|, and the terms with |n′⟩ cancel:

E_n′ = ⟨n|H′|n⟩.   (2)

Now project (1) on ⟨k| with k ≠ n. Here ⟨k|H = E_k⟨k| and ⟨k|n⟩ = 0, so

⟨k|H′|n⟩ + E_k F_kn = E_n F_kn.

Since E_n ≠ E_k, this can be solved for the coupling:

F_kn = ⟨k|H′|n⟩ / (E_n − E_k).   (3)

The component of |n′⟩ along |n⟩ follows from the norm. Differentiating ⟨n|n⟩ = 1 gives

⟨n′|n⟩ + ⟨n|n′⟩ = 2 Re⟨n|n′⟩ = 0.   (4)

Thus ⟨n|n′⟩ is purely imaginary. Completeness of the basis gives

|n′⟩ = |n⟩⟨n|n′⟩ + Σ_{k≠n} |k⟩F_kn.   (5)

(b) The curvature

Differentiate (2) by the product rule:

E_n″ = ⟨n|H″|n⟩ + ⟨n′|H′|n⟩ + ⟨n|H′|n′⟩.

The last two terms are complex conjugates of each other, because H′ is Hermitian. Therefore

E_n″ = ⟨n|H″|n⟩ + 2 Re⟨n|H′|n′⟩.   (6)

Insert (5). The part along |n⟩ contributes 2 Re(E_n′⟨n|n′⟩). Since E_n′ is real and ⟨n|n′⟩ is imaginary, this contribution is zero. What remains is

2 Re Σ_{k≠n} ⟨n|H′|k⟩F_kn.

The complex conjugate of (3) gives ⟨n|H′|k⟩ = (E_n − E_k)F_kn*. Each term of the sum is therefore the real number (E_n − E_k)|F_kn|², and

E_n″ = ⟨n|H″|n⟩ − 2 Σ_{k≠n} (E_k − E_n)|F_kn|².   (7)

This is the required curvature. The sign of each contribution is fixed by the order of the levels: a coupled state above n lowers the curvature of E_n, and a coupled state below n raises it.

If several states k share one energy, their contribution contains the sum of |F_kn|² over that level. This sum is the squared norm of the projection of |n′⟩ on the level, so it does not depend on the basis chosen there.

(c) The metric

Define g_QQ by the loss of squared overlap under a small displacement η:

|⟨n(Q)|n(Q+η)⟩|² = 1 − g_QQ η² + o(η²).   (8)

To evaluate it, expand the displaced state to second order:

⟨n(Q)|n(Q+η)⟩ = 1 + η⟨n|n′⟩ + ½η²⟨n|n″⟩ + o(η²).

The squared modulus is

1 + 2η Re⟨n|n′⟩ + η²(|⟨n|n′⟩|² + Re⟨n|n″⟩) + o(η²).

The linear term vanishes by (4). Differentiating (4) once more gives

Re⟨n|n″⟩ = −⟨n′|n′⟩.

Comparison with (8) now yields

g_QQ = ⟨n′|n′⟩ − |⟨n|n′⟩|².

By (5), ⟨n′|n′⟩ is the sum of |⟨n|n′⟩|² and all |F_kn|². Hence

g_QQ = Σ_{k≠n} |F_kn|².   (9)

The metric and the curvature thus contain the same squared couplings. In the curvature each one is weighted by an energy difference.

(d) The ground-state bound

Let n = 0 be the nondegenerate ground state, and let Q₀ be a stationary point of E₀. Keep the electronic state fixed at |0(Q₀)⟩ while Q varies. The resulting frozen-state energy is

E_fr(Q) = ⟨0(Q₀)|H(Q)|0(Q₀)⟩.

The vectors in this expression do not depend on Q. Its second derivative at Q₀ is therefore

K₀ = ⟨0|H″|0⟩.   (10)

The true force constant, for which the state follows the nuclei, is K = E₀″(Q₀). Equation (7) gives their difference:

K₀ − K = 2 Σ_{k≠0} (E_k − E₀)|F_k0|².   (11)

Every term on the right is nonnegative, so K ≤ K₀. The response of the electronic state softens the ground-state surface or leaves its curvature unchanged.

Suppose at least one coupling is nonzero. Let Δ_min and Δ_max be the smallest and largest values of E_k − E₀ among the states with F_k0 ≠ 0. Replacing every energy difference in (11) by Δ_min cannot increase the sum. Replacing every one by Δ_max cannot decrease it. With (9),

2Δ_min g_QQ ≤ K₀ − K ≤ 2Δ_max g_QQ.

Division by the positive energies gives

(K₀ − K)/(2Δ_max) ≤ g_QQ ≤ (K₀ − K)/(2Δ_min).   (12)

The right-hand inequality is the required bound. It becomes an equality precisely when all coupled states have the same excitation energy.

The first excitation energy of the whole spectrum is no larger than Δ_min. Using it in place of Δ_min therefore also gives a valid upper bound. If all couplings vanish, g_QQ = 0 and K = K₀, and this form of the bound holds as 0 ≤ 0.

(e) The diagonal term in the nuclear equation

Let the nuclear kinetic energy be −(ħ²/2μ) d²/dQ² with a constant mass μ. Take the single product χ(Q)|0(Q)⟩ from the Born-Huang expansion. Acting with the kinetic energy and projecting on ⟨0| gives

−(ħ²/2μ)[χ″ + 2⟨0|0′⟩χ′ + ⟨0|0″⟩χ].

The first-derivative term can be removed by a choice of phase. Replacing |0⟩ by exp(iφ)|0⟩ changes ⟨0|0′⟩ into ⟨0|0′⟩ + iφ′. The choice φ′ = i⟨0|0′⟩, formed with the original state, makes this zero. It is a real choice because ⟨0|0′⟩ is imaginary.

With ⟨0|0′⟩ = 0 throughout the interval, one further differentiation gives

⟨0|0″⟩ = −⟨0′|0′⟩ = −g_QQ.

The kinetic energy therefore adds the potential

U = ħ²g_QQ/(2μ).   (13)

At Q₀, the bound (12) becomes

U ≤ ħ²(K₀ − K)/(4μΔ_min).   (14)

The difference of two force constants and one excitation energy thus limit the diagonal correction.

(f) Bond alternation in a Hückel ring

The model. A ring has N = 2M sites, where M = 2m + 1 is odd and m ≥ 1. Each site carries one orbital, all orbitals are orthonormal, and N electrons occupy the system without mutual repulsion. The site energy is zero. The coordinate Q = u shortens every second bond by u and lengthens the others by u. The hopping energies are

t₁ = t₀ + αu on the shortened bonds,
t₂ = t₀ − αu on the lengthened bonds,

with t₀ > 0 and α > 0. The corresponding Hückel resonance integrals are −t₁ and −t₂. The remaining bond energy is ½κu² per bond, or ½Nκu² for the ring.

Reduction to blocks. Number the positions around the ring. Call the even positions A and the odd positions B, with a shortened bond from each A to the next B. Form Bloch orbitals on each set with the phase exp(iq × position), where

q = πs/M,  s = −m, …, m.

These phases are compatible with closure of the ring, and the orbitals do not depend on u. An A site has a B neighbour one position ahead through t₁ and another one position behind through t₂. The matrix element between the two Bloch orbitals is therefore

⟨A,q|h|B,q⟩ = −(t₁ exp(iq) + t₂ exp(−iq))
= −2(t₀ cos q + iαu sin q).   (15)

The diagonal elements vanish, so each block has the eigenvalues −ε_q and +ε_q, with

ε_q = 2√(t₀² cos² q + α²u² sin² q).   (16)

Since |q| ≤ πm/(2m + 1) < π/2, cos q is positive. Every block has one negative and one positive level. The N electrons fill the M negative levels twice, and the ground state is nondegenerate.

Force constants from the surface. The ground-state energy is

E₀(u) = ½Nκu² − 2Σ_q ε_q(u).   (17)

It is even in u, so u = 0 is a stationary point. Expansion of the square root in (16) gives

ε_q = 2t₀ cos q + α²u² sin² q/(t₀ cos q) + O(u⁴).

Twice the coefficient of u² is the second derivative. Hence

K = Nκ − (4α²/t₀) Σ_q sin² q/cos q.   (18)

The hopping is linear in u, so the second derivative of H is the constant Nκ times the unit matrix. Equation (10) gives K₀ = Nκ.

Couplings. At u = 0, the lower and upper states of a block are

|−⟩ = (|A,q⟩ + |B,q⟩)/√2,
|+⟩ = (|A,q⟩ − |B,q⟩)/√2.

By (15), the derivative of the block has the AB element −2iα sin q and the BA element +2iα sin q. Thus

⟨+|h′|−⟩ = ½(−2iα sin q − 2iα sin q) = −2iα sin q.

In the many-electron state, H′ is a sum of one-electron operators. It connects the ground determinant to determinants with one electron promoted. Since h′ does not mix different q, the promotion takes place within one block and keeps the spin. Its excitation energy is

Δ_q = 4t₀ cos q.   (19)

The Slater-Condon rule equates the many-electron matrix element with the orbital element, up to a sign set by the ordering of the orbitals. Equation (3) then gives

|F_q| = α|tan q|/(2t₀)   (20)

for each of the two spins. The block q = 0 is not coupled.

Check of (11). Summing over both spins,

2 × 2 Σ_q Δ_q|F_q|² = (4α²/t₀) Σ_q sin² q/cos q,

which is K₀ − K from (18). The surface and the couplings give the same result.

Metric. Equations (9) and (20) give

g_uu = (α²/2t₀²) Σ_q tan² q.

The sum can be evaluated from a polynomial. For x = tan(πs/M),

(1 + ix)^M = exp(iπs)/cos^M(πs/M),

whose imaginary part is zero. The M distinct values of x are therefore the roots of Im(1 + ix)^M = 0. For odd M this polynomial has degree M. Divided by its leading coefficient, it starts with

x^M − [M(M − 1)/2] x^(M−2) + … .

The sum of the roots is zero, and the sum of their products in pairs is −M(M − 1)/2. The sum of their squares is consequently M(M − 1). With M = N/2,

g_uu = α²N(N − 2)/(8t₀²).   (21)

The smallest coupled excitation has |s| = m, and the largest has |s| = 1:

Δ_min = 4t₀ sin(π/N),  Δ_max = 4t₀ cos(2π/N).   (22)

For N = 6 the two coincide, and the upper bound in (12) is an equality. For larger N in the series N = 4m + 2, the coupled excitation energies differ, and the bound is a strict inequality.

NUMERICAL ILLUSTRATION

Take N = 10, so M = 5 and m = 2. The assumed model parameters are t₀ = 2.5 eV, α = 4 eV/Å and κ = 40 eV/Å². The geometry is u = 0, where all bonds are equal.

The coupled blocks have |s| = 1 and |s| = 2. Each value represents four excited determinants, from two signs of q and two spins. Equations (19) and (20) give:

|s| = 1: Δ = 8.09 eV, |F| = 0.581 Å⁻¹
|s| = 2: Δ = 3.09 eV, |F| = 2.46 Å⁻¹

The force constants for the coordinate u are

K₀ = Nκ = 400 eV/Å²,
K = 228 eV/Å²,
K₀ − K = 172 eV/Å².

Since K is positive, the equal-bond geometry is a local minimum along u for these parameters. Equation (21) gives the metric

g_uu = 25.6 Å⁻².

The two limits in (12) are

(K₀ − K)/(2Δ_max) = 10.6 Å⁻²,
(K₀ − K)/(2Δ_min) = 27.8 Å⁻².

The metric lies between them, as required. Its ratio to the upper limit is 0.921. This ratio is below 1 because the determinants with |s| = 1 contribute at an excitation energy above Δ_min.